# Why an acceptor degeneracy factor of four depends on temperature

**Question**

I am modelling incomplete ionization of aluminium acceptors in 4H-SiC. My simulator uses

$$\frac{N^0}{N^-}=4\,\exp\!\left(\frac{I_0-x}{kT}\right),\qquad x=E_F-E_V ,$$

where $N^0$ and $N^-$ are the densities of neutral and ionized acceptors and $I_0$ is the binding energy of the hole. The four is said to come from the heavy and light hole bands, with two spin states each. But the valence band of a hexagonal crystal is split at its top, and the acceptor also has excited states. What replaces the four, how strongly does it vary with temperature, and does the hole density change much?

**Answer**

The four counts states of the neutral acceptor. To replace it, list those states with their energies and sum their Boltzmann weights. The hole density needs one more ingredient, because the same valence edges also determine the effective density of states.

**The partition function of one site**

Measure hole energies downward from the topmost valence edge. A free hole at that edge has energy zero, and a hole bound in the ground level has energy $-I_0$. Let level $i$ of the neutral acceptor have degeneracy $g_i$ and lie $\varepsilon_i$ above the ground level, so that its hole energy is $-I_0+\varepsilon_i$. The chemical potential of holes on this scale is $-x$, since raising the Fermi level makes holes scarcer.

The ionized acceptor holds no hole, has a closed shell, and gets weight 1. A one-hole state gets weight $\exp[(\text{chemical potential}-\text{energy})/kT]$. If a second hole is excluded by Coulomb repulsion, the site has the grand partition function

$$Z=1+\sum_i g_i\,e^{(I_0-\varepsilon_i-x)/kT}.$$

Dividing the neutral part by the ionized part gives

$$\frac{N^0}{N^-}=g(T)\,e^{(I_0-x)/kT},\qquad g(T)=\sum_i g_i\,e^{-\varepsilon_i/kT}.$$

The levels add inside one sum because each is a different way for the site to hold its single hole. Without repulsion the one-hole weight would be the same, but a site could also hold several holes, and each state would fill independently of the others. A constant $g=4$ requires exactly four populated states: a fourfold ground level with everything else far above $kT$.

**The split valence edges**

The valence top derives from $p$ orbitals, with orbital angular momentum $L=1$ and spin 1/2. With crystal-field parameter $\Delta_{cr}$ and spin-orbit splitting $\Delta_{so}$, both taken non-negative, a simple electron Hamiltonian is

$$H=\Delta_{cr}L_z^2+s\,\mathbf L\cdot\boldsymbol\sigma,\qquad s=\Delta_{so}/3 .$$

The state $|1,\uparrow\rangle$ couples to no other state and has energy $\Delta_{cr}+s$. The states $|1,\downarrow\rangle$ and $|0,\uparrow\rangle$ have diagonal energies $b=\Delta_{cr}-s$ and 0. They are coupled by $\sqrt2\,s$, because the lowering operator takes $|1\rangle$ to $\sqrt2\,|0\rangle$. Their energies $\lambda$ therefore obey

$$\lambda(\lambda-b)-2s^2=0,\qquad \lambda_\pm=\frac b2\pm\sqrt{\frac{b^2}{4}+2s^2}.$$

Time reversal gives every level a partner, so there are three doublets. To see which is highest, insert $\lambda=\Delta_{cr}+s$ into the left side of the quadratic. The result is $(\Delta_{cr}+s)2s-2s^2=2s\Delta_{cr}\ge0$. Since this $\lambda$ also exceeds $b/2$, it is not below $\lambda_+$. The offsets below the top are

$$\delta_1=0,\qquad \delta_{2,3}=\Delta_{cr}+s-\lambda_\pm .$$

In a cubic crystal $\Delta_{cr}=0$ and $b=-s$, so $\lambda_+=s$ and $\lambda_-=-2s$. The offsets are then $0,0,\Delta_{so}$. The ground multiplet contributes $4+2e^{-\Delta_{so}/kT}$, which is close to four when $\Delta_{so}\gg kT$. That is the case in which the usual factor is justified, provided the orbital excitations are also frozen out. In the hexagonal case with both splittings nonzero, the lowest doublet stands alone, and the low-temperature limit is two.

For the example I take $\Delta_{cr}=60$ meV and $\Delta_{so}=10$ meV. Then $s=3.33$ meV, the top doublet is at 63.33 meV, and $\lambda_\pm=28.33\pm28.72$ meV. The offsets are 0, 6.28 and 63.72 meV.

**From band edges to acceptor levels**

The acceptor levels need not have the same splittings as the bands. They do if all edges have the same isotropic mass $m$ and the impurity potential acts equally on all band states. The hole Hamiltonian is then a kinetic-plus-potential part, which does not see the band index, plus the offset $\delta_b$, which does not see position. The two parts commute and their energies add. Every bound orbital is repeated at each edge, shifted by $\delta_b$.

For a Coulomb potential in a medium of relative permittivity $\kappa$, the orbital binding energies are $R/n^2$, where $R$ is the hydrogen Rydberg energy times $(m/m_e)/\kappa^2$. Each shell has $n^2$ orbital states. I let the short-range potential of the impurity deepen the $n=1$ level to $I_0$ and leave the higher shells hydrogenic. The excitation energies are $\delta_b$ for $n=1$ and $\delta_b+I_0-R/n^2$ for $n\ge2$. The sum factorizes:

$$g=M\,S,\qquad M=2\sum_{b=1}^{3}e^{-\delta_b/kT},$$

$$S=1+\sum_{n=2}^{n_{max}}n^2e^{-(I_0-R/n^2)/kT}.$$

The cutoff is necessary: for large $n$ the exponential tends to the constant $e^{-I_0/kT}$ while $n^2$ grows, so the infinite sum diverges. Physically, a large orbit reaches other acceptors and no longer belongs to one site.

Take $I_0=200$ meV, $m=0.8\,m_e$, $\kappa=10$ and acceptor density $N_A=10^{17}$ cm$^{-3}$. Then $R=108.8$ meV and the effective Bohr radius is $a=0.661$ nm. The mean radius of an $s$ state is $3n^2a/2$, or 8.9 nm for $n=3$ and 15.9 nm for $n=4$. A sphere holding one acceptor on average has radius 13.4 nm, so I keep shells up to $n=3$.

At 300 K, $kT=25.85$ meV, and

$$M=2(1+e^{-6.28/25.85}+e^{-63.72/25.85})=3.739 .$$

The $n=2$ and $n=3$ shells are bound by 27.2 and 12.1 meV. They add $4e^{-172.8/25.85}=0.0050$ and $9e^{-187.9/25.85}=0.0063$, so $S=1.011$ and $g=3.78$.

**How far the excited shells can be trusted**

There is a difficulty with levels bound by less than about $kT$. The free-hole density is normally computed as if the acceptor did not disturb the continuum. When a potential gains a bound level, however, the continuum loses weight.

A square well shows the size of this effect. Use units in which $\hbar^2/2m$, the well radius and $kT$ are all 1. I solved the radial equation for $s$ waves by finite differences in a sphere of radius 40, raising the well depth from 2 to 3 in steps of 0.2. The first bound level appears in this range. At that step the sum of $e^{-E/kT}$ over bound levels jumps by about 1.0. The sum over all levels, minus its value without the well, never changes by more than about 0.08 per step. The new level is therefore mostly a relabelling of weight that was already present.

Counting a weak level in full, while leaving the free-hole density untouched, thus overcounts it. A simple estimate replaces $e^{R/n^2kT}$ in $S$ by $e^{R/n^2kT}-1$, which vanishes at threshold. This is not a full continuum theory, and the two counts are not bounds. Their difference indicates how much the counting matters at a fixed cutoff. The cutoff matters too: admitting $n=4$ would raise $g$ at 500 K by 0.76 in the full count and by 0.11 with the subtraction. With shells up to $n=3$ the results are:

| $T$ (K) | $M$ | $g$, full count | $g$, with subtraction |
|---|---|---|---|
| 50 | 2.47 | 2.47 | 2.47 |
| 100 | 2.97 | 2.97 | 2.97 |
| 200 | 3.44 | 3.44 | 3.44 |
| 300 | 3.74 | 3.78 | 3.76 |
| 400 | 3.98 | 4.24 | 4.09 |
| 500 | 4.18 | 4.97 | 4.44 |
| 600 | 4.35 | 6.01 | 4.82 |

Up to room temperature the split ground multiplet governs the variation. Above about 400 K the shells can matter, and how much depends on the way they are counted. Both counts in the table need the cutoff. Subtracting the linear term as well, $e^{y}-1-y$ with $y=R/n^2kT$, makes the sum over $n\ge2$ converge without one and gives $g=4.28$ at 500 K, only slightly above $M$. The factor equals four at 353 K with the full count and at 375 K with the subtraction. It passes through four there without a plateau.

**The hole density**

Let $N_D$ be the density of compensating donors, all ionized because the Fermi level is far below them. Neutrality requires $p+N_D=N^-$. For nondegenerate holes $p=N_Ve^{-x/kT}$, with $N_V$ the effective density of states referred to the top edge. Substituting $e^{-x/kT}=p/N_V$ into the site ratio gives

$$\frac{N^0}{N^-}=\frac pK,\qquad K=\frac{N_V}{g}e^{-I_0/kT}.$$

Since $N^0+N^-=N_A$, we have $N^-=N_AK/(K+p)$. Multiplying neutrality by $K+p$ gives $(p+N_D)(p+K)=N_AK$, or

$$p^2+(N_D+K)p-K(N_A-N_D)=0.$$

The positive root, written without a subtraction of nearly equal numbers, is

$$p=\frac{2K(N_A-N_D)}{N_D+K+\sqrt{(N_D+K)^2+4K(N_A-N_D)}} .$$

Now compute $N_V$ for the same split bands. One state of a parabolic edge contributes

$$n_Q=\int\!\frac{d^3k}{(2\pi)^3}\,e^{-\hbar^2k^2/2mkT}=\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

Each edge has two states and an extra factor $e^{-\delta_b/kT}$. Hence $N_V=n_QM$, with the same $M$ as in $g$, and

$$K=\frac{n_QM}{MS}e^{-I_0/kT}=\frac{n_Q}{S}e^{-I_0/kT}.$$

The valence splitting cancels from the hole density, although at 300 K it lowers $g$ from $6S=6.07$ to 3.78. An upper doublet that becomes accessible offers new states to bound and free holes in the same proportion. The orbital factor $S$ remains.

This explains when the number four does little harm. Two unsplit doublets give $N_V=4n_Q$. Dividing by $g=4$ leaves $n_Q$, the same result as one doublet with $g=2$. The trouble starts when $N_V$ and $g$ describe different sets of bands.

With $N_D=10^{16}$ cm$^{-3}$ at 300 K, $N_V=3.36\times10^{19}$ cm$^{-3}$, so $n_Q=N_V/M=8.98\times10^{18}$ cm$^{-3}$. With the full count of shells,

$$K=\frac{8.98\times10^{18}}{1.011}\,e^{-200/25.85}\approx3.9\times10^{15}\ \text{cm}^{-3}.$$

The quadratic gives $p=1.30\times10^{16}$ cm$^{-3}$, and 77% of the acceptors are neutral. The next table compares conventions with $I_0$ and both doping densities held fixed. Densities are in $10^{16}$ cm$^{-3}$.

| $T$ (K) | consistent $g$, $N_V$ | $g=4$, split $N_V$ | $g=4$, top edge only | $g=4$, $N_V=4n_Q$ |
|---|---|---|---|---|
| 200 | 0.0385 | 0.0333 | 0.0196 | 0.0385 |
| 300 | 1.30 | 1.26 | 0.859 | 1.31 |
| 400 | 3.97 | 4.06 | 3.06 | 4.07 |
| 500 | 6.18 | 6.50 | 5.35 | 6.43 |

Relative to the consistent result, combining $g=4$ with the split $N_V$ lowers $p$ by 14% at 200 K and raises it by 5% at 500 K. Combining $g=4$ with the top edge alone is worse: $p$ is low by 49% at 200 K and by 34% at 300 K. The last column is the cancellation at work. It departs from the consistent column only through $S$, by 4% at 500 K.

Three limits show how an error in $g$ reaches $p$:

- For $K\ll N_D$ and $p\ll N_D$, neutrality gives $p\approx K(N_A-N_D)/N_D$. Then $p\propto1/g$, and the whole relative error is transmitted. The 200 K row is close to this limit.
- Without compensation and for $K\ll N_A$, $p\approx\sqrt{KN_A}$, so a small relative error is halved.
- For $K\gg N_A$, $p\to N_A-N_D$ and the factor drops out.

**What a temperature fit returns**

Write $\beta=1/kT$. Differentiating the sum for $g$ gives

$$\frac{d\ln g}{d\beta}=-\frac{\sum_i g_i\varepsilon_ie^{-\beta\varepsilon_i}}{\sum_i g_ie^{-\beta\varepsilon_i}}=-\langle\varepsilon\rangle,$$

where $\langle\varepsilon\rangle$ is the mean excitation energy of a neutral acceptor. Because $d\beta/dT=-1/kT^2$, this is equivalent to $dg/dT=g\langle\varepsilon\rangle/kT^2$. At 300 K the full count gives $\langle\varepsilon\rangle=7.55$ meV and a slope of 0.0037 per kelvin, about 0.1% of $g$ per kelvin.

Suppose $K$ is extracted from measured $p(T)$ and divided by the correct split $N_V$, and the binding energy is read from an Arrhenius plot. This treats $g$ as a constant of free value, so the 4 written below drops out on differentiation. The fitted binding energy is the local slope

$$I_{fit}=-\frac{d}{d\beta}\ln\frac{4K}{N_V}=-\frac{d}{d\beta}\left(\ln\frac4g-\beta I_0\right)=I_0-\langle\varepsilon\rangle .$$

This gives 196.5 meV at 200 K and 192.4 meV at 300 K instead of 200 meV. The slope assigns the thermal excitation of the neutral acceptor to a shallower ground level. A fit that holds $g$ at exactly 4, with the doping densities known, gives a different answer. Equating $e^{-I/kT}/4$ with $e^{-I_0/kT}/g$ gives $I=I_0+kT\ln(g/4)$, which is 197.4 meV at 200 K and 198.5 meV at 300 K. It exceeds $I_0$ once $g>4$, reaching 209.3 meV at 500 K with the full count.

At 500 K the slope with the full count gives 162 meV, but that number should not be taken literally. Of its 38 meV shift, the split multiplet supplies $(6.28\,e^{-6.28/43.09}+63.72\,e^{-63.72/43.09})/(M/2)\approx9.5$ meV. The rest comes from the shells whose counting is uncertain.

**How this compares with real 4H-SiC**

The binding energy and splittings are rough values for aluminium in 4H-SiC, and $10^{17}$ cm$^{-3}$ represents a moderately doped $p$ layer. Heavily doped contact layers lie outside this dilute model. The assumption most directly at issue is that acceptor and band splittings are equal, because the real valence masses are anisotropic and differ between edges. If the acceptor splittings were half the band splittings, with $N_V$ and $I_0$ unchanged, $g$ at 300 K would be 4.40 and $p$ would fall by 8.5%. At 100 K it would fall by 14%. Unequal masses can do more. If the second edge were 10% heavier and its level followed the hydrogenic $R$, that level would deepen by 10.9 meV, more than $\delta_2$. Then $p$ would fall by about 8% at 300 K and 42% at 100 K. The single mass $0.8\,m_e$ also fixes $N_V$, which for anisotropic bands is weighted toward the heavy directions and can be several times larger. A fourfold larger $N_V$ would double $p$ at 300 K, so the absolute densities above are model values. The cancellation is therefore a property of the equal-mass model and a guide to consistent bookkeeping, not a guarantee for the material.

Other omissions can be sized for the same parameters:

- Aluminium can occupy inequivalent lattice sites. Putting half the acceptors at 190 meV and half at 210 meV, with the excited shells fixed relative to the band, raises $p$ at 300 K by 2.2%.
- With the cutoff kept at $n=3$, using a mass of 0.6 or 1.6 $m_e$ for the excited shells alone changes the full-count $g$ at 500 K from 4.97 to 4.89 or 5.39. The heavier mass also halves the orbits, however, so the radius rule would then admit $n=4$ and $n=5$ and raise $g$ to about 7.5. At the original mass and cutoff, giving excited $s$ states the same quantum defect as the ground state, $1-\sqrt{R/I_0}=0.26$, adds 0.02.
- A second hole bound by an assumed 5 meV would occupy about 0.05% of the acceptors at 300 K. This comes from summing the weights of all 64 occupations of the six ground orbitals, with the corresponding pair repulsion of 195 meV. Free-hole degeneracy is also weak, since $p/N_V=4\times10^{-4}$.
- The potential of one ion at the typical ion distance is 7.4 meV at 300 K. This is below $kT$ but comparable to the smaller valence splitting, and it is not negligible. Lowering $I_0$ by this amount would raise $p$ at 300 K by about 18%, more than the 3% between $g=4$ and $g(T)$ with the split $N_V$. Screening by free holes also weakens the excited shells: at 500 K a Debye length of 20 nm reduces the $n=2$ and $n=3$ bindings to about 21 and 6 meV. Random fields matter more on cooling, and hopping between acceptors, which is absent here, can then carry current.

For a simulator, first find out which bands its $N_V$ contains. If it is a fourfold, unsplit $N_V$ with the appropriate mass, $g=4$ is the matching choice within this model while $S$ is close to one. If $N_V(T)$ includes the splitting, use $g(T)$ with the acceptor's own splittings. At several hundred kelvin, treat the excited-shell contribution as an uncertainty unless the continuum is treated with it.
